# Γ-point spreads of a two-site orbital

**Set-up.** I want the spread of a localised orbital in a supercell of length $L$, sampled at Γ, along one axis $x$. Let $\rho(x)$ be its density on the infinite line, normalised to one, with all moments finite, mean $\mu$, variance $s^2>0$ and fourth cumulant $\kappa_4$. With $b=2\pi/L$ I define

$$z=\langle e^{ibx}\rangle=\int\rho(x)\,e^{ibx}\,dx .$$

The phase factor has period $L$, so folding $\rho$ into the cell leaves $z$ unchanged. If the periodic copies of the orbital do not overlap, the folded density is that of the Γ-point Bloch function, and $z$ is a Γ-point matrix element. I compare three estimates of $s^2$, taking $|z|>0$:

$$S_A=\frac{1-|z|^2}{b^2},\qquad S_B=\frac{2(1-|z|)}{b^2},\qquad S_C=-\frac{\ln|z|^2}{b^2}.$$

## General statement

**Ordering.** Write $r=|z|$, with $0<r\le1$. Then

$$2(1-r)-(1-r^2)=(1-r)^2\ge0,$$

$$-\ln r^2-2(1-r)=2\int_r^1\left(\frac1y-1\right)dy\ge0 .$$

Hence $S_A\le S_B\le S_C$.

The variance itself also has a place in this chain. Moving the origin to $\mu$ leaves $|z|$ unchanged, and $\cos\theta\ge1-\theta^2/2$, so

$$|z|\ge\langle\cos b(x-\mu)\rangle\ge1-\tfrac12b^2s^2 .$$

This gives $S_A\le S_B\le s^2$. The logarithmic estimate has no such bound, as the model below shows.

**Size error.** I hold $\rho$ fixed and let $L$ grow. The cumulant expansion of $\ln z$ has imaginary odd terms, so

$$\ln|z|^2=-b^2s^2+\frac{b^4\kappa_4}{12}+O(b^6).$$

Inserting this in the three definitions gives

$$S_A=s^2-b^2\left(\frac{s^4}{2}+\frac{\kappa_4}{12}\right)+O(b^4),$$

$$S_B=s^2-b^2\left(\frac{s^4}{4}+\frac{\kappa_4}{12}\right)+O(b^4),$$

$$S_C=s^2-\frac{b^2\kappa_4}{12}+O(b^4).$$

Since $\langle(x-\mu)^4\rangle\ge s^4$, I have $\kappa_4\ge-2s^4$. The brackets in $S_A$ and $S_B$ are then at least $s^4/3$ and $s^4/12$. Both estimates therefore approach $s^2$ from below with an error proportional to $1/L^2$ at leading order. The error of $S_C$ has the same power if $\kappa_4\ne0$, and a higher one if $\kappa_4=0$. For a Gaussian density $|z|=e^{-b^2s^2/2}$, so $S_C=s^2$ at every $L$.

## Smallest model

I model an oxygen-centred orbital in a gate-oxide supercell by two sites per cell, at $x=0$ and $x=d$ with $0<d<L$. The first site stands for the oxygen, the second for a neighbouring cation. Each site state has zero width, $x$ is diagonal in the site basis, and hopping acts within the cell alone:

$$H=\begin{pmatrix}-\Delta/2&-t\\-t&\Delta/2\end{pmatrix},\qquad \Delta\ge0,\quad t>0 .$$

The lower band is flat. Its cell orbitals share no site with their copies, so the position operator projected on the band is diagonal in them. In one dimension this makes them the maximally localised Wannier functions.

The lower eigenvector has weight $p$ on the oxygen site, with

$$p=\frac12\left(1+\frac{\Delta}{\sqrt{\Delta^2+4t^2}}\right),\qquad w\equiv p(1-p)=\frac{t^2}{\Delta^2+4t^2}.$$

From $z=p+(1-p)e^{ibd}$ I get the closed form

$$|z|^2=1-4w\sin^2\frac{bd}{2},$$

and the moments of the two-point density are

$$s^2=wd^2,\qquad \kappa_4=w(1-6w)\,d^4 .$$

The first estimate becomes

$$S_A=s^2\left[\frac{\sin(\pi d/L)}{\pi d/L}\right]^2 ,$$

so its relative error depends on $d/L$ and not on the polarity $\Delta/t$.

**Check against the expansion.** Expanding the closed forms in $b$ gives

$$S_A-s^2=-\frac{b^2d^4}{12}\,w+O(b^4),$$

$$S_B-s^2=-\frac{b^2d^4}{12}\,w(1-3w)+O(b^4),$$

$$S_C-s^2=-\frac{b^2d^4}{12}\,w(1-6w)+O(b^4).$$

Putting $s^2$ and $\kappa_4$ of the model into the general formulas gives the same three coefficients. The leading error of $S_C$ changes sign at $w=1/6$, that is at $\Delta^2=2t^2$. Weaker polarity makes it positive, stronger polarity negative.

## Numbers

I assume $d=$ 2 Å, $t=$ 2 eV and cell lengths of 10 Å and 20 Å. For the level splitting I assume two values: $\Delta=$ 2 eV (case 1) and $\Delta=$ 6 eV (case 2). The weights on the oxygen site are $p=$ 0.724 and 0.916, and the products are $w=$ 0.200 and 0.0769, one on each side of $1/6$. All spreads are in Å$^2$.

| Case | $L$ (Å) | $S_A$ | $S_B$ | $S_C$ | $s^2$ |
|---|---|---|---|---|---|
| 1 | 10 | 0.7001 | 0.7566 | 0.8195 | 0.8000 |
| 1 | 20 | 0.7740 | 0.7894 | 0.8052 | 0.8000 |
| 2 | 10 | 0.2693 | 0.2768 | 0.2847 | 0.3077 |
| 2 | 20 | 0.2977 | 0.2999 | 0.3022 | 0.3077 |

The ordering holds in every row. In case 1 the variance lies between $S_B$ and $S_C$; in case 2 it lies above all three estimates.

Next I compare the errors in the longer cell with the $b^2$ terms of the general statement, again in Å$^2$.

| Case | Estimate | Error from closed form | General $b^2$ term |
|---|---|---|---|
| 1 | $S_A$ | −0.0260 | −0.0263 |
| 1 | $S_B$ | −0.0106 | −0.0105 |
| 1 | $S_C$ | 0.00519 | 0.00526 |
| 2 | $S_A$ | −0.00999 | −0.0101 |
| 2 | $S_B$ | −0.00777 | −0.00779 |
| 2 | $S_C$ | −0.00553 | −0.00545 |

The two columns agree within 2 percent. Doubling $L$ divides the case 1 errors of $S_A$, $S_B$ and $S_C$ by 3.85, 4.09 and 3.75; the $1/L^2$ law gives 4.

**The balanced point.** At $\Delta=\sqrt2\,t$ I have $w=1/6$ and $\kappa_4=0$. The next order of the closed form is

$$S_C-s^2=-\frac{b^4d^6}{3240}+O(b^6),$$

so the logarithmic error falls as $1/L^4$ at leading order. With the same $d$ and the same two cells it goes from −0.00354 Å$^2$ to −1.99 × 10⁻⁴ Å$^2$. A vanishing fourth cumulant thus removes the $1/L^2$ error without making $S_C$ equal to $s^2$.

**Gaussian with the variance of case 1.** In the shorter cell it gives $S_A=$ 0.6860 Å$^2$, $S_B=$ 0.7400 Å$^2$ and $S_C=s^2=$ 0.8000 Å$^2$. The two-site density has the same variance but $\kappa_4<0$, and its $S_C$ in that cell is larger than $s^2$ by 0.0195 Å$^2$.